# Frequency-dependent interaction and gauge equivalence in lithium-like bismuth

Two bound electrons interact by exchanging a photon. The interaction depends on the photon's frequency, and its form depends on the gauge chosen for the electromagnetic potentials. Charge conservation makes the Coulomb and Feynman gauges give the same first-order level shifts, and one coupling constant sets the relative size of the electrostatic, magnetic and frequency-dependent parts.

## 1. Conventions

We use atomic units: lengths in Bohr radii $a_0$, energies in hartree, and $c=1/\alpha$, with $\alpha$ the fine-structure constant. All orbitals are bound solutions of one Dirac equation,

$$[c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V(\mathbf r)]\psi_a=\varepsilon_a\psi_a ,\tag{1}$$

where $\boldsymbol\alpha$ and $\beta$ are the Dirac matrices in the standard representation and $V$ is a real, local potential.

A matrix element $\langle I\rangle=\langle ab|I|a'b'\rangle$ takes electron 1 from $a'$ to $a$ and electron 2 from $b'$ to $b$. Define $k_a=(\varepsilon_a-\varepsilon_{a'})/c$, and $k_b$ likewise. The element is *on shell* when $k_a+k_b=0$: one electron gains the energy that the other loses. The photon wavenumber is $k=|k_a|$.

With $R=|\mathbf r_1-\mathbf r_2|$, the real parts of the one-photon exchange kernels, which give the level shifts, are

$$I_{\rm F}=(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\frac{\cos kR}{R},$$

$$I_{\rm C}=\frac1R-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2\frac{\cos kR}{R}+(\boldsymbol\alpha_1\cdot\nabla_1)(\boldsymbol\alpha_2\cdot\nabla_2)\frac{\cos kR-1}{k^2R}\tag{2}$$

in the Feynman and Coulomb gauges. The gradients act on the fraction that follows them, not on the orbitals.

## 2. Why the gauges agree

A transition carries a charge density $\rho_a=\psi_a^\dagger\psi_{a'}$ and a current density $\mathbf j_a=\psi_a^\dagger\boldsymbol\alpha\psi_{a'}$. Multiply (1) for $\psi_{a'}$ by $\psi_a^\dagger$, and subtract the adjoint equation for $\psi_a$ multiplied by $\psi_{a'}$. The mass and potential terms cancel, leaving the continuity equation

$$\nabla\cdot\mathbf j_a=-ik_a\rho_a .\tag{3}$$

Now integrate the last term of (2) by parts in both coordinates. The gradients move onto the currents and give $-k_ak_b\rho_a\rho_b$. Hence

$$\langle I_{\rm C}\rangle-\langle I_{\rm F}\rangle=-\left(1+\frac{k_ak_b}{k^2}\right)\left\langle\frac{\cos kR-1}{R}\right\rangle .\tag{4}$$

On shell $k_ak_b=-k^2$, and the difference vanishes. For $k_a=k_b=0$ both currents are free of divergence, and the gauges again agree. Off shell, with $k_a=k$ and $k_b=-k+\eta$, the prefactor in (4) is $-\eta/k$.

The proof used three premises: a local potential, the same potential for all orbitals, and an on-shell element.

## 3. Near zone and far zone

The dimensionless separation is $x=kR$. Split each $\boldsymbol\alpha$ into a component $\alpha_\parallel$ along the line joining the electrons and a part $\boldsymbol\alpha_\perp$ across it. Carrying out the derivatives in (2) gives

$$I_{\rm C}=\frac1R-\frac{f_\perp\,\boldsymbol\alpha_{1\perp}\cdot\boldsymbol\alpha_{2\perp}+f_\parallel\,\alpha_{1\parallel}\alpha_{2\parallel}}{R},$$

$$f_\perp=\cos x-\frac{\sin x}{x}+\frac{1-\cos x}{x^2},\qquad f_\parallel=\frac{2\sin x}{x}-\frac{2(1-\cos x)}{x^2}.$$

**Near zone, $x\ll1$.** Here $f_\perp=\tfrac12-\tfrac38x^2+O(x^4)$ and $f_\parallel=1-\tfrac14x^2+O(x^4)$, so

$$I_{\rm C}=\frac1R-\frac{\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2+\alpha_{1\parallel}\alpha_{2\parallel}}{2R}+\frac{k^2R}{8}\left(3\,\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2-\alpha_{1\parallel}\alpha_{2\parallel}\right)+O(k^4R^3).\tag{5}$$

The three terms are the electrostatic repulsion, the Breit interaction and the leading frequency correction.

**Far zone, $x\gg1$.** Up to terms of order $x^{-2}$, $f_\perp=\cos x-(\sin x)/x$ and $f_\parallel=2(\sin x)/x$. Currents across the line keep an oscillating $1/R$ coupling, while the coupling of currents along it falls as $1/(kR^2)$.

**Crossover.** The near-zone signs first reverse at $x=$ 1.24 for $f_\perp$ and at $x=$ 2.33 for $f_\parallel$.

## 4. Scaling with nuclear charge

Assume a fixed point nucleus, $V=-Z/r$. From here on, lengths are in units of $a_0/Z$, wavenumbers in $Z/a_0$, and interaction energies in $Z$ hartree. Write $\varepsilon=c^2\cos\varphi$ and $\psi=r^{-1}(G\,\Omega_\kappa,\ iF\,\Omega_{-\kappa})$. The spherical spinors obey $\Omega_{-\kappa}=-\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_\kappa$, with $\boldsymbol\sigma$ the Pauli matrices. Equation (1) becomes

$$G'+\frac{\kappa G}{r}=\left(\frac{1+\cos\varphi}{\xi}+\frac{\xi}{r}\right)F,\qquad F'-\frac{\kappa F}{r}=\left(\frac{1-\cos\varphi}{\xi}-\frac{\xi}{r}\right)G.$$

One parameter remains, the coupling $\xi=Z\alpha$, taken in $0<\xi<1$. With $\gamma=\sqrt{1-\xi^2}$, $\varphi_0=\arcsin\xi$ and $\lambda=(\sin\varphi)/\xi$, the solutions we need are

$$G=N\cos\tfrac\varphi2\,r^ge^{-\lambda r}(1-br-d),\qquad F=-N\sin\tfrac\varphi2\,r^ge^{-\lambda r}(1-br+d),$$

where $N$ makes $\int(G^2+F^2)\,dr=1$.

| Orbital | $\kappa$ | $\varphi$ | $g$ | $b$ | $d$ |
|---|---|---|---|---|---|
| $1s$ | $-1$ | $\varphi_0$ | $\gamma$ | 0 | 0 |
| $2s$ | $-1$ | $\varphi_0/2$ | $\gamma$ | $2\lambda/(2\gamma+1)$ | $\lambda/(1+\lambda)$ |
| $2p_{1/2}$ | $1$ | $\varphi_0/2$ | $\gamma$ | $2\lambda/(2\gamma+1)$ | $\lambda/(1-\lambda)$ |
| $2p_{3/2}$ | $-2$ | $\arcsin(\xi/2)$ | $\sqrt{4-\xi^2}$ | 0 | 0 |

The $2s$ and $2p_{1/2}$ orbitals are degenerate. The $2p_{3/2}$ orbital lies above them by the fine-structure gap

$$\Delta_0=\frac{\alpha^2Z^4}{32}\left[1+\tfrac58\xi^2+O(\xi^4)\right]\ \text{hartree}.$$

**Power counting.** Since $F$ is of order $\xi$, each current carries one factor $\xi$. A transition between $1s$ and a valence orbital $v$ of the second shell has

$$k=\frac{\cos\varphi_v-\cos\varphi_0}{\xi}=\tfrac38\xi+O(\xi^3).$$

The three terms of (5) therefore scale, in hartree, as

$$Z,\qquad Z\xi^2=\alpha^2Z^3,\qquad Z\xi^4=\alpha^4Z^5 .$$

The last law requires a transition energy of order $Z^2$ hartree. A transition across $\Delta_0$ has $k\simeq\xi^3/32$, and the same counting gives $Z\xi^8$.

**Range of the retardation.** The $1s$–$v$ transition density decays as $e^{-\Lambda r}$, with $\Lambda=1+\lambda_v$. Then

$$\frac k\Lambda=\frac{\cos\varphi_v-\cos\varphi_0}{\sin\varphi_v+\sin\varphi_0}=\tan\frac{\varphi_0-\varphi_v}{2}<1 .$$

For $2s$ and $2p_{1/2}$ this is $\tan(\varphi_0/4)$. It starts as $\xi/4+3\xi^3/64$ at weak coupling and approaches $\sqrt2-1-(1-1/\sqrt2)\gamma$ as $\xi\to1$. Throughout the range, $1/k$ exceeds the decay length $1/\Lambda$, so the far zone is reached through the exponential tails of the densities.

## 5. Level shifts as single integrals

A lithium-like ion has the configuration $1s^2v$. We work to first order in the exchange of one photon between electrons. The energy of the core pair is the same for each $v$ and cancels in a splitting.

The valence electron has a direct and an exchange interaction with the core, both on shell. The direct term has $k=0$, and the closed core carries no net current. In Fourier space it is

$$D_v=\frac4\pi\int_0^\infty n_{1s}n_v\,dq,\qquad n(q)=\int_0^\infty(G^2+F^2)\,j_0(qr)\,dr,$$

with $j_L$ a spherical Bessel function.

The exchange term enters with a minus sign and swaps $1s$ with $v$. Its wavenumber is thus set by the $1s$–$v$ gap, not by the $2s$–$2p$ splitting. Fourier transform the transition charge, the transition current, and the part of that current perpendicular to the wavevector $\mathbf q$. Call their squared moduli $S_\rho$, $S_j$ and $S_T$, summed over the two core spins and averaged over the direction of $\mathbf q$.

The transform of $(\cos kR)/R$ is the principal value (PV) of $4\pi/(q^2-k^2)$, so the Feynman-gauge shift is

$$E_v^{\rm F}=D_v-\frac2\pi\,{\rm PV}\!\int_0^\infty\frac{q^2(S_\rho-S_j)}{q^2-k^2}\,dq .\tag{6}$$

In the Coulomb gauge the gradient term removes the current along $\mathbf q$. The shift is $E_v^{\rm C}=C_v+B_v+W_v$, with electrostatic, Breit and frequency parts

$$C_v=D_v-\frac2\pi\int_0^\infty S_\rho\,dq,\qquad B_v=\frac2\pi\int_0^\infty S_T\,dq,\qquad W_v=\frac{2k^2}{\pi}\,{\rm PV}\!\int_0^\infty\frac{S_T\,dq}{q^2-k^2}.\tag{7}$$

Equation (3) now reads $S_j-S_T=k^2S_\rho/q^2$, which turns (6) into (7). Because ${\rm PV}\int_0^\infty dq/(q^2-k^2)=0$, subtracting each numerator's value at $q=k$ removes the pole.

Define the radial products $u=G_{1s}G_v+F_{1s}F_v$, $P=G_{1s}F_v$ and $Q=F_{1s}G_v$. A subscript denotes a Bessel transform, as in $u_L=\int_0^\infty u\,j_L(qr)\,dr$. For $2s$, the Pauli algebra gives the current as the spin matrix element of

$$\frac{-i(P-Q)\,\hat{\mathbf r}+(P+Q)\,\hat{\mathbf r}\times\boldsymbol\sigma}{4\pi r^2}.$$

The first part transforms into a vector along $\mathbf q$. The second transforms into a perpendicular vector, with weight $(\hat{\mathbf q}\times\boldsymbol\sigma)^2=2$. The same reduction for the $2p$ orbitals completes the table.

| $v$ | $S_\rho$ | $S_j$ | $S_T$ |
|---|---|---|---|
| $2s$ | $u_0^2$ | $(P_1-Q_1)^2+2(P_1+Q_1)^2$ | $2(P_1+Q_1)^2$ |
| $2p_{1/2}$ | $u_1^2$ | $3(P_0+\frac13Q_0)^2+\frac83Q_2^2$ | $2(P_0+\frac13Q_0-\frac23Q_2)^2$ |
| $2p_{3/2}$ | $u_1^2$ | $\frac43(Q_0^2+Q_2^2)+3(P_2+\frac13Q_2)^2$ | $\frac12(\frac43Q_0-P_2+\frac13Q_2)^2+\frac32(P_2+Q_2)^2$ |

## 6. Weak coupling and its crossovers

As $\xi\to0$, $G$ becomes the nonrelativistic hydrogen function and $F\to\frac\xi2(G'+\kappa G/r)$. The transforms become rational functions:

$$n_{1s}=\frac{16}{(4+q^2)^2},\qquad n_{2s}=\frac{(1-q^2)(1-2q^2)}{(1+q^2)^4},\qquad n_{2p}=\frac{1-q^2}{(1+q^2)^4}.$$

In $W_v$, subtract the pole, let $k\to0$ inside the integral and integrate by parts:

$$W_v\to\frac2\pi\left(\frac{3\xi}{8}\right)^2\int_0^\infty\frac{dS_T}{dq}\,\frac{dq}{q}.$$

The leading terms are then $C_v\simeq\hat C_v$, $B_v\simeq\hat B_v\xi^2$ and $W_v\simeq\hat W_v\xi^4$. With $w=q^2+\frac94$:

| $v$ | $w^6S_\rho$ | $w^6S_T/\xi^2$ | $\hat C_v$ | $\hat B_v$ | $\hat W_v$ |
|---|---|---|---|---|---|
| $2s$ | $32q^4$ | $16q^6$ | 0.3978 | 0.02469 | 0.001543 |
| $2p_{1/2}$ | $24q^2$ | $\frac1{12}(9+16q^2)^2$ | 0.4685 | 0.05091 | −0.001467 |
| $2p_{3/2}$ | $24q^2$ | $\frac1{12}(9-2q^2)^2+9q^4$ | 0.4685 | 0.02347 | −0.01347 |

Each $\hat W_v$ is nonzero, which establishes the $\alpha^4Z^5$ law for all three levels. Let $\delta$ denote a $2p$ value minus the $2s$ value. The crossovers below are those of the leading terms.

- **Fine structure against repulsion.** In the $2p_{3/2}$–$2s$ splitting, $\alpha^2Z^4/32$ overtakes $Z\,\delta\hat C$ at $Z=(32\,\delta\hat C/\alpha^2)^{1/3}=$ 34.9.
- **Frequency against Breit, $2p_{3/2}$–$2s$.** The Breit coefficients nearly cancel, leaving $\delta\hat B=$ −0.00122. The frequency coefficients have opposite signs and give $\delta\hat W=$ −0.0150. The leading terms are equal at $\xi^2=\delta\hat B/\delta\hat W$, or $Z=$ 39.1. Since $B_v$ has a $\xi^4$ term of its own, comparing $B$ with $W$ takes the full integrals (7).
- **Frequency against Breit, $2p_{1/2}$–$2s$.** The ratio of the leading terms is $\xi^2$ times −0.115, so they do not cross for $\xi<1$.

**Dropping the frequency breaks the equivalence.** Setting $k=0$ in the Feynman kernel, with the orbitals unchanged, replaces $B_v+W_v$ by $(2/\pi)\int S_j\,dq$. This exceeds the Breit term by

$$Y_v=\frac{2k^2}{\pi}\int_0^\infty\frac{S_\rho}{q^2}\,dq .$$

At weak coupling $Y_v/\xi^2$ is 0.00320 for $2s$ and 0.00960 for $2p$. The two zero-frequency kernels thus differ at order $\alpha^2Z^3$ hartree, the order of the Breit term itself.

## 7. Numbers for bismuth

For $Z=$ 83, the coupling is $\xi=$ 0.606 and the length unit is 0.638 pm. The exchanged photon has an energy of 77.6 keV for $2s$ and $2p_{1/2}$, and 80.4 keV for $2p_{3/2}$.

For the first two, $k/\Lambda=$ 0.164. The transition density has a decay length of 0.417 pm, while $f_\perp$ first changes sign at a separation of 3.16 pm.

Evaluating (6) and (7) with the Dirac orbitals of Section 4 gives the following shifts for the point-nucleus, one-photon model.

| Energy (eV) | $2s$ | $2p_{1/2}$ | $2p_{3/2}$ |
|---|---|---|---|
| Electrostatic, $C_v$ | 1087.04 | 1346.23 | 1119.91 |
| Breit, $B_v$ | 24.89 | 52.28 | 19.61 |
| Frequency, $W_v$ | 0.420 | 0.059 | -4.043 |
| **Sum, Coulomb gauge** | 1112.35 | 1398.56 | 1135.48 |
| **Feynman gauge, from (6)** | 1112.35 | 1398.56 | 1135.48 |
| Leading term $\hat B_v\xi^2$ | 20.46 | 42.18 | 19.45 |
| Leading term $\hat W_v\xi^4$ | 0.469 | -0.446 | -4.094 |
| Zero-frequency gauge gap, $Y_v$ | 3.52 | 7.86 | 8.00 |

The two gauges agree for each level. For $2p_{1/2}$, the full $W_v$ is positive although its leading term is negative. At $Z=$ 70 the same integral gives -0.048 eV, so higher orders in $\xi$ reverse its sign between that charge and bismuth.

The $2p_{1/2}$–$2s$ splitting has no one-electron part in this model and equals 286.21 eV. Of this, 27.39 eV is the Breit term and -0.36 eV is the frequency correction.

The $2p_{3/2}$–$2s$ splitting is the unexpanded gap $\Delta_0=$ 2805.26 eV plus an interaction shift of 23.13 eV, or 2828.39 eV in total. The Breit term contributes -5.27 eV and the frequency correction -4.46 eV. The magnitude of $W/B$ is 0.85 for this splitting and 0.21 for the $2p_{3/2}$ level, so frequency dependence weighs more in the splitting than in the level shift.